# Choosing a Magnus propagator and time step for driven few-level systems: a program that tests the result

```python
"""Fourth-order Magnus integrator for i dpsi/dt = H(t) psi (hbar = 1).

Result under test: with A = -iH at the two Gauss times of a step h,
    Omega4 = (h/2)(A1 + A2) - (sqrt(3)/12) h^2 [A1, A2]
gives a unitary step exp(Omega4) with local error O(h^5).
The full Magnus series converges when the integral of ||H|| is below pi.
Classical RK4 has a squared-norm change O(h^6) per step.
Energies are in units of the level splitting, times in its inverse.
"""
import numpy as np
import sympy as sp
from scipy.integrate import solve_ivp, quad
from scipy.linalg import expm, logm
from scipy.special import binom

SX = np.array([[0, 1], [1, 0]], complex)
SY = np.array([[0, -1j], [1j, 0]], complex)
SZ = np.diag([1.0, -1.0]).astype(complex)
COUPLING = 0.5
PERIOD = 2 * np.pi
N_PERIODS = 300
GAUSS = np.sqrt(3) / 6


def two_level(t):
    t = np.asarray(t, float)[..., None, None]
    return 0.5 * SZ + COUPLING * np.cos(t) * SX


def three_level(t):
    t = np.asarray(t, float)[..., None, None]
    levels = np.diag([-0.9, 0.1, 0.9]).astype(complex)
    real_part = np.array([[0, 1, 0], [1, 0, 1], [0, 1, 0]], complex)
    imag_part = np.array([[0, -1j, 0], [1j, 0, -1j], [0, 1j, 0]])
    return (levels + 0.6 * np.cos(1.3 * t) * real_part
            + 0.4 * np.sin(0.7 * t) * imag_part)


def rotating_field(t):
    return 0.5 * (np.cos(t) * SX + np.sin(t) * SY)


def reference(hamiltonian, start, stop, scale=1.0):
    """Propagator of Y' = -i scale H(t) Y by an adaptive high-order solver."""
    dim = hamiltonian(start).shape[-1]

    def rhs(t, y):
        return (-1j * scale * hamiltonian(t) @ y.reshape(dim, dim)).ravel()
    sol = solve_ivp(rhs, (start, stop), np.eye(dim, dtype=complex).ravel(),
                    method="DOP853", rtol=1e-13, atol=1e-14)
    assert sol.success
    return sol.y[:, -1].reshape(dim, dim)


def magnus_exponent(hamiltonian, start, h, with_commutator=True):
    a1 = -1j * hamiltonian(start + (0.5 - GAUSS) * h)
    a2 = -1j * hamiltonian(start + (0.5 + GAUSS) * h)
    omega = 0.5 * h * (a1 + a2)
    if with_commutator:
        omega = omega - np.sqrt(3) / 12 * h**2 * (a1 @ a2 - a2 @ a1)
    return omega


def magnus_steps(hamiltonian, start, h):
    """Exponentials of a whole batch of exponents by diagonalization."""
    w, v = np.linalg.eigh(1j * magnus_exponent(hamiltonian, start, h))
    return (v * np.exp(-1j * w)[..., None, :]) @ np.conj(np.swapaxes(v, -1, -2))


def rk4_steps(hamiltonian, start, h):
    a_start = -1j * hamiltonian(start)
    a_mid = -1j * hamiltonian(start + h / 2)
    a_end = -1j * hamiltonian(start + h)
    one = np.eye(a_start.shape[-1])
    k1 = a_start
    k2 = a_mid @ (one + h / 2 * k1)
    k3 = a_mid @ (one + h / 2 * k2)
    k4 = a_end @ (one + h * k3)
    return one + h / 6 * (k1 + 2 * k2 + 2 * k3 + k4)


def evolve(steps_of_one_period, psi):
    for _ in range(N_PERIODS):
        for step in steps_of_one_period:
            psi = step @ psi
    return psi


# Local order on a three-level system, with and without the commutator
MIDPOINT = 0.7
defects = {True: [], False: []}
for h in (0.4, 0.2):
    start = MIDPOINT - h / 2
    true_log = logm(reference(three_level, start, start + h))
    for flag in (True, False):
        approx = magnus_exponent(three_level, start, h, flag)
        defects[flag].append(np.linalg.norm(approx - true_log, 2))
order_full = np.log2(defects[True][0] / defects[True][1])
order_plain = np.log2(defects[False][0] / defects[False][1])
assert abs(order_full - 5) < 0.3
assert abs(order_plain - 3) < 0.3
print(f"3-level exponent defect, h=0.4: {defects[True][0]:.3e}")
print(f"3-level exponent defect, h=0.2: {defects[True][1]:.3e}")
print(f"local order with commutator: {order_full:.3f}")
print(f"local order without commutator: {order_plain:.3f}")

# Unitarity with a general matrix exponential, also for a large step
unitarity = 0.0
for h in (0.2, 1.0, 5.0):
    u = expm(magnus_exponent(three_level, 0.3, h))
    unitarity = max(unitarity, np.linalg.norm(u.conj().T @ u - np.eye(3), 2))
assert unitarity < 1e-12
print(f"largest ||U^dagger U - 1||, h=0.2,1,5: {unitarity:.1e}")

# Two-level step as a rotation
h, start = 0.7, 0.4
b1, b2 = [np.array([2 * COUPLING * np.cos(start + c * h), 0.0, 1.0])
          for c in (0.5 - GAUSS, 0.5 + GAUSS)]
theta = h * (b1 + b2) / 2 - np.sqrt(3) / 12 * h**2 * np.cross(b1, b2)
angle = np.linalg.norm(theta)
axis = theta / angle
rotation = (np.cos(angle / 2) * np.eye(2) - 1j * np.sin(angle / 2)
            * (axis[0] * SX + axis[1] * SY + axis[2] * SZ))
assert np.allclose(rotation, expm(magnus_exponent(two_level, start, h)),
                   atol=1e-13)
print(f"rotation vector, t=0.4, h=0.7: {theta[0]:.6f} {theta[1]:.6f} "
      f"{theta[2]:.6f} rad")

# Eigenvalue angles stay below the integrated norm for complex scaling
norm_integral = quad(lambda t: np.linalg.norm(three_level(t), 2), 0, 2.0)[0]
largest_angle = 0.0
for phase in np.linspace(0, 2 * np.pi, 12, endpoint=False):
    y = reference(three_level, 0.0, 2.0, np.exp(1j * phase))
    largest_angle = max(largest_angle,
                        np.max(np.abs(np.angle(np.linalg.eigvals(y)))))
assert norm_integral < np.pi
assert largest_angle <= norm_integral + 1e-10
print(f"3-level integral of ||H||, t=0..2: {norm_integral:.4f}")
print(f"largest eigenvalue angle: {largest_angle:.4f} rad")

# Magnus terms for a rotating field from logarithms on a complex circle
RADIUS, N_CIRCLE, MAX_ORDER = 0.6, 48, 20
phases = np.exp(2j * np.pi * np.arange(N_CIRCLE) / N_CIRCLE)
logs = np.array([logm(reference(rotating_field, 0, PERIOD, RADIUS * p))
                 for p in phases])
terms = [np.mean(logs * phases[:, None, None]**(-n), axis=0) / RADIUS**n
         for n in range(MAX_ORDER + 1)]
term_error = np.linalg.norm(terms[0])
for n in range(1, MAX_ORDER + 1):
    k = n // 2
    coefficient = binom(-0.5, k) if k > 0 else 0.0
    expected = 1j * np.pi * coefficient * (SX if n % 2 else -SZ)
    term_error = max(term_error, np.linalg.norm(terms[n] - expected))
assert term_error < 1e-6
print(f"rotating field, largest term error to order 20: {term_error:.1e}")
for g in (0.8, 1.2):
    true_log = logm(reference(rotating_field, 0, PERIOD, g))
    root = np.sqrt(1 + g**2)
    closed = -1j * np.pi * (1 - 1 / root) * (g * SX - SZ)
    assert np.allclose(true_log, closed, atol=1e-9)
    rest = [np.linalg.norm(sum(terms[n] * g**n for n in range(top + 1))
                           - true_log, 2) for top in (10, 20)]
    assert (rest[1] < rest[0]) == (g < 1)
    print(f"g={g}: integral of ||H|| = {np.pi * g:.4f}")
    print(f"g={g}: series error at order 10, 20: {rest[0]:.4f}, {rest[1]:.4f}")

# RK4 norm balance with noncommuting Taylor coefficients of A(t)
eta = sp.Symbol("eta")
taylor = sp.symbols("a0:6", commutative=False)
s_start, s_mid, s_end = [sum(c * (sign * eta / 2)**j
                             for j, c in enumerate(taylor))
                         for sign in (-1, 0, 1)]


def symbolic_rk4(adjoint):
    sign = -1 if adjoint else 1

    def times(left, right):
        return sp.expand(right * left if adjoint else left * right)
    k1 = sign * s_start
    k2 = times(sign * s_mid, 1 + eta / 2 * k1)
    k3 = times(sign * s_mid, 1 + eta / 2 * k2)
    k4 = times(sign * s_end, 1 + eta * k3)
    total = sp.expand(1 + eta / 6 * (k1 + 2 * k2 + 2 * k3 + k4))
    return [total.coeff(eta, n) for n in range(7)]


r_coeff, r_adjoint = symbolic_rk4(False), symbolic_rk4(True)
balance = [sp.expand(sum(r_adjoint[j] * r_coeff[n - j] for j in range(n + 1)))
           for n in range(7)]
assert balance[0] == 1
assert all(balance[n] == 0 for n in range(1, 6))
assert balance[6] != 0
static_limit = sp.expand(balance[6].subs({c: 0 for c in taylor[1:]}))
assert sp.expand(static_limit - taylor[0]**6 / 72) == 0
first_order = next(n for n in range(1, 7) if balance[n] != 0)
print(f"RK4 first nonzero order of R^dagger R - 1: {first_order}")

# RK4 with a constant energy, including the stability threshold
for x in (0.5, 2.7, 2.9):
    factor = abs(rk4_steps(lambda t: np.array([[x + 0j]]), 0.0, 1.0)[0, 0])**2
    assert abs(factor - (1 - x**6 / 72 + x**8 / 576)) < 1e-12
    assert (factor < 1) == (x < 2 * np.sqrt(2))
    print(f"RK4 squared-norm factor per step, E*h={x}: {factor:.8f}")

# Worked example: long resonant drive without rotating-wave approximation
psi0 = np.array([0, 1], complex)
one_period = reference(two_level, 0.0, PERIOD)
psi_ref = np.linalg.matrix_power(one_period, N_PERIODS) @ psi0
max_norm = np.max(np.linalg.norm(two_level(np.linspace(0, PERIOD, 401)),
                                 2, axis=(-2, -1)))
print(f"coupling: {COUPLING} (level splitting = 1)")
print(f"total time: {N_PERIODS * PERIOD:.3f} (1/splitting)")
print(f"largest ||H||: {max_norm:.5f}; pi/||H||max: {np.pi / max_norm:.4f}")
print(f"reference upper population: {abs(psi_ref[0])**2:.8f}")
magnus_errors, rk4_errors, rk4_drifts = [], [], []
for n_steps in (16, 32, 64, 128):
    h = PERIOD / n_steps
    starts = h * np.arange(n_steps)
    psi_m = evolve(magnus_steps(two_level, starts, h), psi0)
    psi_r = evolve(rk4_steps(two_level, starts, h), psi0)
    drift_m = np.vdot(psi_m, psi_m).real - 1
    drift_r = np.vdot(psi_r, psi_r).real - 1
    assert abs(drift_m) < 1e-10
    magnus_errors.append(np.linalg.norm(psi_m - psi_ref))
    rk4_errors.append(np.linalg.norm(psi_r - psi_ref))
    rk4_drifts.append(abs(drift_r))
    print(f"steps/period {n_steps}: h={h:.5f}")
    print(f"  norm^2-1: Magnus {drift_m:.1e}, RK4 {drift_r:.4e}")
    print(f"  state error: Magnus {magnus_errors[-1]:.3e}, "
          f"RK4 {rk4_errors[-1]:.3e}")
    print(f"  upper population: Magnus {abs(psi_m[0])**2:.8f}, "
          f"RK4 {abs(psi_r[0])**2:.8f}")
order_m, order_r, order_d = [np.log2(e[-2] / e[-1]) for e in
                             (magnus_errors, rk4_errors, rk4_drifts)]
assert abs(order_m - 4) < 0.3
assert abs(order_r - 4) < 0.3
assert abs(order_d - 5) < 0.3
print(f"order of Magnus state error, 64 to 128: {order_m:.3f}")
print(f"order of RK4 state error, 64 to 128: {order_r:.3f}")
print(f"order of RK4 norm drift, 64 to 128: {order_d:.3f}")

# A coarse unitary run keeps the norm but not the state
h = PERIOD / 2
psi_c = evolve(magnus_steps(two_level, h * np.arange(2), h), psi0)
coarse_drift = np.vdot(psi_c, psi_c).real - 1
coarse_error = np.linalg.norm(psi_c - psi_ref)
assert abs(coarse_drift) < 1e-10 and coarse_error > 0.1
print(f"Magnus, 2 steps/period: norm^2-1 = {coarse_drift:.1e}, "
      f"state error = {coarse_error:.4f}")
print("checks complete")
```

Output:

```
3-level exponent defect, h=0.4: 3.948e-05
3-level exponent defect, h=0.2: 1.241e-06
local order with commutator: 4.992
local order without commutator: 2.995
largest ||U^dagger U - 1||, h=0.2,1,5: 1.5e-15
rotation vector, t=0.4, h=0.7: 0.501761 0.019351 0.700000 rad
3-level integral of ||H||, t=0..2: 2.2641
largest eigenvalue angle: 1.9567 rad
rotating field, largest term error to order 20: 4.8e-10
g=0.8: integral of ||H|| = 2.5133
g=0.8: series error at order 10, 20: 0.0519, 0.0040
g=1.2: integral of ||H|| = 3.7699
g=1.2: series error at order 10, 20: 3.6816, 16.3075
RK4 first nonzero order of R^dagger R - 1: 6
RK4 squared-norm factor per step, E*h=0.5: 0.99978977
RK4 squared-norm factor per step, E*h=2.7: 0.52245044
RK4 squared-norm factor per step, E*h=2.9: 1.42339854
coupling: 0.5 (level splitting = 1)
total time: 1884.956 (1/splitting)
largest ||H||: 0.70711; pi/||H||max: 4.4429
reference upper population: 0.44294592
steps/period 16: h=0.39270
  norm^2-1: Magnus 1.2e-14, RK4 -1.6225e-02
  state error: Magnus 1.505e-02, RK4 3.830e-02
  upper population: Magnus 0.45769544, RK4 0.47199170
steps/period 32: h=0.19635
  norm^2-1: Magnus 1.0e-12, RK4 -5.2490e-04
  state error: Magnus 9.283e-04, RK4 2.425e-03
  upper population: Magnus 0.44385428, RK4 0.44506911
steps/period 64: h=0.09817
  norm^2-1: Magnus 7.9e-13, RK4 -1.6518e-05
  state error: Magnus 5.782e-05, RK4 1.519e-04
  upper population: Magnus 0.44300249, RK4 0.44308684
steps/period 128: h=0.04909
  norm^2-1: Magnus 1.4e-12, RK4 -5.1705e-07
  state error: Magnus 3.611e-06, RK4 9.500e-06
  upper population: Magnus 0.44294945, RK4 0.44295497
order of Magnus state error, 64 to 128: 4.001
order of RK4 state error, 64 to 128: 3.999
order of RK4 norm drift, 64 to 128: 4.998
Magnus, 2 steps/period: norm^2-1 = -1.5e-14, state error = 0.7171
checks complete
```
